# Two independent exponents for the Dirac 1s state

## Problem

An electron is bound by a fixed point charge $Z$, with $0<Z<c$. In Hartree atomic units, with the rest energy subtracted, the radial Dirac operator for $s_{1/2}$ states ($\kappa=-1$) acts on the large and small radial functions $(P,Q)$ as

$$H=\begin{pmatrix}V & c\left(-\frac{d}{dr}-\frac1r\right)\\ c\left(\frac{d}{dr}-\frac1r\right) & V-2c^2\end{pmatrix},\qquad V=-\frac Zr .$$

The basis has one large function $P_a=r^\gamma e^{-ar}$ and one small function $Q_b=r^\gamma e^{-br}$, where $\gamma=\sqrt{1-Z^2/c^2}$ and $a,b>0$ are independent. Let $E(a,b)$ be the upper root of the resulting $2\times2$ problem.

1. Find the matrix in normalized functions, and $E(a,b)$.
2. Show that the exact 1s state lies in the basis at $a=b=Z$, and find its energy $E_0$.
3. Expand $E$ to second order about this point and classify the point.
4. Explain the result by considering an error in the small component alone. What happens if $b=a$ is imposed, or if $E$ is maximized over $b$ before it is minimized over $a$?
5. Describe $E$ far from the exact point, and evaluate the map for hydrogen-like lutetium, $Z=71$.

## Solution

### 1. The matrix

For $p>0$,

$$\int_0^\infty r^{2\gamma}e^{-pr}dr=\frac{\Gamma(2\gamma+1)}{p^{2\gamma+1}},\qquad \int_0^\infty r^{2\gamma-1}e^{-pr}dr=\frac{\Gamma(2\gamma+1)}{p^{2\gamma+1}}\,\frac{p}{2\gamma}.$$

With $p=2a$ the mean of $1/r$ in $P_a$ is $a/\gamma$; in $Q_b$ it is $b/\gamma$. The diagonal elements are therefore

$$A=-\frac{Za}{\gamma},\qquad D=-\frac{Zb}{\gamma}-2c^2 .$$

For the coupling, $(d/dr-1/r)P_a=[(\gamma-1)/r-a]P_a$. With $p=a+b$,

$$\int_0^\infty Q_b\left(\frac{d}{dr}-\frac1r\right)P_a\,dr=\frac{\Gamma(2\gamma+1)}{(a+b)^{2\gamma+1}}\left[\frac{(\gamma-1)(a+b)}{2\gamma}-a\right],$$

and the bracket equals $-[(1+\gamma)a+(1-\gamma)b]/(2\gamma)$. The product of the two norms is $\Gamma(2\gamma+1)/(2\sqrt{ab})^{2\gamma+1}$. Dividing by it and multiplying by $c$ gives

$$W=-c\left(\frac{2\sqrt{ab}}{a+b}\right)^{2\gamma+1}\frac{(1+\gamma)a+(1-\gamma)b}{2\gamma}.$$

The other off-diagonal element is the same: integration by parts leaves the boundary term $P_aQ_b\propto r^{2\gamma}e^{-(a+b)r}$, which vanishes at both ends. Hence

$$E=\frac{A+D}2+\sqrt{\left(\frac{A-D}2\right)^2+W^2}.$$

### 2. The exact state

Try $P=r^\gamma e^{-Zr}$ and $Q=qP$. The lower radial equation, divided by $P$, reads

$$c\left(\frac{\gamma-1}r-Z\right)+q\left(-\frac Zr-2c^2-E_0\right)=0 .$$

The $1/r$ terms give $q=-c(1-\gamma)/Z$. Since $Z^2=c^2(1-\gamma)(1+\gamma)$, this is $q=-Z/[c(1+\gamma)]$. The constant terms give $2c^2+E_0=-cZ/q=c^2(1+\gamma)$, so

$$E_0=c^2(\gamma-1).$$

The upper equation, $-Z/r+cq[-(\gamma/r-Z)-1/r]=E_0$, is also satisfied. Its $1/r$ terms cancel because $cq(1+\gamma)=-Z$, and its constant term is $cqZ=-c^2(1-\gamma)=E_0$. This nodeless solution is the 1s state; for $Z\ll c$ its energy tends to $-Z^2/2$.

An exact eigenfunction in the basis makes $E_0$ a root of the matrix. The other root, from the trace, is $-2Z^2/\gamma-2c^2-E_0$. It is lower, because $E_0>-c^2$. Thus $E(Z,Z)=E_0$.

### 3. Second-order expansion

Write $a=Ze^{s+d}$ and $b=Ze^{s-d}$, so that $s$ changes the common scale and $d$ the mismatch. Then $2\sqrt{ab}/(a+b)=1/\cosh d$, and $(1+\gamma)a+(1-\gamma)b=2Ze^s(\cosh d+\gamma\sinh d)$. The coupling becomes

$$W=-\frac{cZ}{\gamma}e^s g(d),\qquad g(d)=(\cosh d)^{-2\gamma}(1+\gamma\tanh d).$$

Set $k=Z^2/(c^2\gamma)=(1-\gamma^2)/\gamma$. Dividing $E$ by $c^2$,

$$\frac E{c^2}=-1-ke^s\cosh d+\sqrt F,\qquad F=(1-ke^s\sinh d)^2+\frac k\gamma e^{2s}g^2 .$$

To second order, $e^s\sinh d\simeq d+sd$ and $g^2\simeq1+2\gamma d+(\gamma^2-2\gamma)d^2$. The two parts of $F$ are

$$(1-ke^s\sinh d)^2\simeq1-2kd-2ksd+k^2d^2,$$

$$\frac k\gamma e^{2s}g^2\simeq\frac k\gamma+\frac{2k}\gamma(s+s^2)+2kd+4ksd+k(\gamma-2)d^2 .$$

The terms linear in $d$ cancel. Since $1+k/\gamma=1/\gamma^2$,

$$F\simeq\frac1{\gamma^2}+\frac{2k}{\gamma}(s+s^2)+2ksd+k(k+\gamma-2)d^2 .$$

Put $F=(1+u)/\gamma^2$ and use $\sqrt{1+u}\simeq1+u/2-u^2/8$, where $u^2\simeq4k^2\gamma^2s^2$:

$$\sqrt F\simeq\frac1\gamma+k(s+s^2)+k\gamma sd+\frac{k\gamma}2(k+\gamma-2)d^2-\frac{k^2\gamma}2s^2 .$$

Now subtract $1+k(1+s+s^2/2+d^2/2)$. The constant is $1/\gamma-1-k=\gamma-1$, as required, and the term linear in $s$ cancels. With $k\gamma=1-\gamma^2$, the coefficient of $s^2$ is $\frac k2(1-k\gamma)=\frac{k\gamma^2}2$, and that of $d^2$ is $\frac k2(k\gamma+\gamma^2-2\gamma-1)=-k\gamma$. Because $c^2k\gamma=Z^2$,

$$E-E_0\simeq Z^2\left(\frac\gamma2s^2+sd-d^2\right).$$

The Hessian in $(s,d)$ is $Z^2\begin{pmatrix}\gamma&1\\1&-2\end{pmatrix}$, with determinant $-(2\gamma+1)Z^4<0$. The exact point is a saddle for every $0<Z<c$. A smooth invertible change of variables does not alter the signs of the Hessian eigenvalues at a stationary point, so this also holds in $(a,b)$.

For the separate exponents let $x=\ln(a/Z)=s+d$ and $y=\ln(b/Z)=s-d$. Then $s^2=(x+y)^2/4$ and $sd-d^2=d(s-d)=(x-y)y/2$, so

$$E-E_0\simeq Z^2\left[\frac\gamma8x^2+\frac{\gamma+2}4xy-\frac{4-\gamma}8y^2\right].$$

A small change of $a$ alone raises the root; a small change of $b$ alone lowers it. Setting $y=mx$ and the bracket to zero gives $(4-\gamma)m^2-2(\gamma+2)m-\gamma=0$, so the level directions are

$$m=\frac{\gamma+2\pm2\sqrt{2\gamma+1}}{4-\gamma}.$$

To this order the root lies above $E_0$ for slopes between these values and below it outside them.

### 4. Why the root can fall, and what restores a minimum

Keep the exact large component and add an error $q(r)$ to the small one: $\Psi=\Psi_0+(0,q)$. Since $(H-E_0)\Psi_0=0$ and $H$ is symmetric on these functions, the cross terms vanish, leaving

$$\langle\Psi|H-E_0|\Psi\rangle=\int_0^\infty q^2\,(V-2c^2-E_0)\,dr\le0 .$$

The sign follows from $V<0$ and $2c^2+E_0=c^2(1+\gamma)>0$. At $a=Z$, every trial vector with a large component can be scaled to this form. A vector without one has energy $D<-2c^2<E_0$. The upper root is the largest energy expectation value in the two-dimensional space, so $E(Z,b)\le E_0$ for every $b$, with equality only at $b=Z$.

The eigenvalue equation $E=A+W^2/(E-D)$ shows the physical content. For $Z\ll c$ and exponents of order $Z$, the second term is nearly $W^2/(2c^2)$, the kinetic energy. A small function that overlaps poorly with $(d/dr-1/r)P_a$ loses part of it.

**Equal exponents.** On $b=a$ we have $d=0$. With $t=a/Z$,

$$\frac{E}{c^2}=-1-kt+\sqrt{1+\frac k\gamma t^2}.$$

This is strictly convex in $t$ and stationary at $t=1$, so $E(a,a)\ge E_0$, with its minimum at $a=Z$.

**Maximum, then minimum.** For any $a$, $\sup_bE(a,b)\ge E(a,a)\ge E_0$, while at $a=Z$ the supremum is $E_0$. Therefore

$$E_0=\min_a\sup_bE(a,b).$$

Near the exact point, setting the $y$ derivative of the quadratic form to zero gives $y=(\gamma+2)x/(4-\gamma)$. Substitution gives

$$E-E_0\simeq\frac{Z^2x^2}8\left[\gamma+\frac{(\gamma+2)^2}{4-\gamma}\right]=\frac{2\gamma+1}{2(4-\gamma)}Z^2x^2 .$$

As $\gamma\to1$ this becomes $y=x$ and $Z^2x^2/2$, which is the curvature of the nonrelativistic energy $a^2/2-Za$ at $a=Z$. In this limit the lower equation gives $Q\simeq(P'-P/r)/(2c)$. For $P=re^{-ar}$ this is $-aP/(2c)$, so kinetic balance means $b=a$. The unrestricted surface keeps its saddle even here, since the determinant tends to $-3Z^4$.

At finite $Z/c$, $(d/dr-1/r)P_a$ also contains $r^{\gamma-1}e^{-ar}$, which $Q_b$ cannot represent. Equal exponents are then not strict kinetic balance; they work here because the exact state lies on that line and the energy along it is convex.

### 5. The far map and lutetium

At fixed $a$, a very unsuitable small function decouples. For $b\to\infty$, $W^2\propto b^{1-2\gamma}$ while $A-D\propto b$. Since $0\le E-A\le W^2/(A-D)$ when $A>D$, the root tends to $A$. For $b\to0$, $W\to0$ and $D\to-2c^2$, so the root again tends to $A$ provided $A>-2c^2$.

If both exponents grow at fixed ratio, $d$ is fixed and

$$E\sim\frac{Z^2}\gamma e^s\left[-\cosh d+\sqrt{\sinh^2d+\frac{c^2}{Z^2}g(d)^2}\right].$$

This tends to $-\infty$ when $g(d)<Z/c$. Such ratios exist for every $Z$ considered, because $g\to0$ as $d\to\pm\infty$. Minimization over both exponents therefore has no finite answer.

For $Z=71$, with a fixed point nucleus and no QED corrections, $c=137.036$ and $\gamma=0.855313$. Then

$$E_0=\frac{37557.73}{2}(0.855313-1)=-2717.06\ \text{hartree}=-73.935\ \text{keV}.$$

At the exact point the matrix elements are $A=-5893.75$, $D=-43451.48$ and $W=-11375.44$ hartree, and the upper root reproduces $E_0$. The table gives $E-E_0$ in hartree; rows are $a/Z$, columns $b/Z$.

| | 0.50 | 0.80 | 1.00 | 1.25 | 2.00 |
|---|---:|---:|---:|---:|---:|
| 0.50 | 613 | 528 | 427 | 310 | 76 |
| 0.80 | −200 | 91 | 38 | −133 | −719 |
| 1.00 | −814 | −97 | 0 | −97 | −816 |
| 1.25 | −1693 | −369 | 10 | 126 | −533 |
| 2.00 | −4875 | −1828 | −406 | 759 | 1651 |

The diagonal has its minimum at the exact point, while the row $a=Z$ has its maximum there. The column $b=Z$ rises at first on both sides, but is below $E_0$ at $a=2Z$: the rise with $a$ alone is a local result.

Increasing $b$ alone by 10 per cent changes the root by $-17.95$ hartree. The quadratic form gives $-\frac{4-\gamma}8Z^2(\ln1.1)^2=-18.00$ hartree. Increasing $a$ alone gives $+3.72$ against a quadratic $+4.90$ hartree, so higher orders already matter in this flatter direction.

Maximizing over $b$ at $a=0.80Z$ and $1.25Z$ gives $b=0.816Z$ and $1.223Z$, with energies 91.4 and 127.3 hartree above $E_0$.

At $a=Z$, both decoupled limits are $-Z^2/\gamma=-5893.75$ hartree. Collapse at large scale occurs for $b/a>2.575$ or $b/a<0.069$. On the ray $b=4a$ the upper root is $-4877.5$ hartree at $a=Z$ and about $-3.15\times10^5$ hartree at $a=100Z$, far below $-2c^2=-37557.7$ hartree. The numerical check obtains these roots by quadrature of the Dirac operator.

## Table of computed values

```
Z = 71 (hydrogen-like Lu, point nucleus)
c = 137.035999 a.u.;  Z/c = 0.518112;  gamma = 0.855313
2c^2 = 37557.730 hartree
exact E0 = -2717.0621 hartree = -73.9350 keV
At a = b = Z, matrix elements (hartree):
  A = -5893.7505, D = -43451.4806, W = -11375.4364
  lower root -46628.1690, upper root -2717.0621 hartree
  Q/P = -0.279259
Hessian in (s,d) / Z^2, finite differences (dimensionless):
  ss 0.8553, sd 1.0000, dd -2.0000
  eigenvalues [-2.3154  1.1707]
  det/Z^4 = -2.7106; -(2 gamma+1) = -2.7106
level directions y/x: -0.1391 and 1.9551
Map of E - E0 (hartree); rows a/Z, columns b/Z:
  a/Z          0.50       0.80       1.00       1.25       2.00
  0.50       612.63     527.71     426.94     309.56      76.21
  0.80      -200.06      90.93      37.69    -133.26    -719.15
  1.00      -814.09     -96.97       0.00     -97.13    -816.37
  1.25     -1693.03    -368.98      10.07     125.93    -533.08
  2.00     -4874.75   -1827.96    -406.19     759.40    1650.66
Ten per cent changes: E - E0, quadratic form (hartree):
  a only: 3.721, 4.896
  b only: -17.953, -18.000
  both: 20.985, 19.583
Maximum over b at fixed a: a/Z, best b/Z, E - E0 (hartree):
  0.80, 0.8157, 91.423
  1.00, 1.0000, 0.000
  1.25, 1.2234, 127.279
best-b response dy/dx: 0.9080; formula 0.9080
min-max coefficient of Z^2 x^2: 0.4310; formula 0.4310
a=Z, b/Z=1e-4: E = -5893.750 hartree
a=Z, b/Z=1e4:  E = -5893.750 hartree
limit -Z^2/gamma = -5893.750 hartree
collapse on rays with b/a > 2.5752 or b/a < 0.0691
Ray b = 4a: a/Z, upper root (hartree):
  1, -4877.50
  10, -34952.44
  100, -314583.47
  1000, -3105892.07
```
